# Conduction mass and g factor of GaAs from five levels

## 1. A spin splitting of the wrong sign

A free electron has $g_0=2.0023$. For an electron at the bottom of the conduction band of GaAs, the parameter set used below gives $g^*=-0.44$. In a field of 1 T the signed spin splitting is then $-25\ \mu$eV: the order of the two spin states is reversed. The same parameters give an effective mass of $0.067\,m_e$.

Coupling to the valence band contributes $-2.325$ to $g^*$ and leaves $-0.323$. Higher p-like bands contribute another $-0.073$, and an empirical constant supplies the last $-0.040$. These notes derive the first two contributions, together with the mass, and ask how much the agreement with $-0.44$ is worth.

## 2. Levels and conventions

The derivation uses Hartree atomic units, $\hbar=m_e=e=1$. The electron has charge $-1$, so its kinetic momentum is $\boldsymbol\pi=\mathbf p+\mathbf A$, with the field measured so that no further constant appears. The Bohr magneton is $\mu_B=1/2$, and the Zeeman energy is

$$\frac g2\,\mu_B\,\boldsymbol\sigma\cdot\mathbf B=\frac g4\,\boldsymbol\sigma\cdot\mathbf B .$$

At $k=0$ a zinc-blende crystal has an s-like conduction level $\Gamma_{6c}$, a p-like valence set below it and a second p-like set above it. Spin-orbit coupling splits each p-like set into $J=3/2$ and $J=1/2$, which makes five levels:

| Level | $J$ | Energy |
|---|---|---|
| $\Gamma_{7v}$ | 1/2 | $-\Delta_0$ |
| $\Gamma_{8v}$ | 3/2 | $0$ |
| $\Gamma_{6c}$ | 1/2 | $E_0$ |
| $\Gamma_{7c}$ | 1/2 | $E_0+G_7$ |
| $\Gamma_{8c}$ | 3/2 | $E_0+G_8$ |

**Momentum.** Take real orbitals $S$; $X_v,Y_v,Z_v$; $X_c,Y_c,Z_c$. Since $\mathbf p=-i\nabla$, its matrix elements between real functions are imaginary. The twofold rotations of the crystal forbid $\langle S|p_\alpha|\beta\rangle$ unless $\alpha=\beta$, so

$$\langle S|p_\alpha|\beta_v\rangle=iP\,\delta_{\alpha\beta},\qquad
\langle S|p_\alpha|\beta_c\rangle=iP'\,\delta_{\alpha\beta}.$$

Symmetry also allows an element $Q$ between the two p-like sets, for example $\langle X_v|p_y|Z_c\rangle=iQ$. The momentum energies are $E_P=2P^2$ and $E_P'=2P'^2$.

**Spin-orbit coupling.** Write it as $\sum_\gamma h_\gamma\sigma_\gamma$, where $\mathbf h$ is an imaginary axial vector operator. The twofold rotations leave $\langle\alpha|h_\gamma|\beta\rangle$ only for three different indices. The reflection that exchanges $\alpha$ and $\beta$ reverses $h_\gamma$, so the element is antisymmetric in $\alpha,\beta$. It is therefore proportional to the angular-momentum matrix $(L_\gamma)_{\alpha\beta}=-i\varepsilon_{\gamma\alpha\beta}$, and within one set the coupling is $(\Delta/3)\,\mathbf L\cdot\boldsymbol\sigma$. With $\mathbf S=\boldsymbol\sigma/2$,

$$\mathbf L\cdot\boldsymbol\sigma=\mathbf J^2-\mathbf L^2-\mathbf S^2=
\begin{cases}\tfrac{15}{4}-2-\tfrac34=1,&J=3/2\\[2pt]\tfrac34-2-\tfrac34=-2,&J=1/2.\end{cases}$$

The two levels lie at $\Delta/3$ and $-2\Delta/3$ from the centre of the set, a distance $\Delta$ apart. The same symmetry argument allows a coupling $(\Delta^-/3)\,\mathbf L\cdot\boldsymbol\sigma$ between the valence set and the upper set. It is set to zero until Section 7.

## 3. Eliminating the p-like states

Write the wave function as a sum of band-edge functions $u_n$ times slowly varying envelopes $F_n$. The product rule gives

$$\tfrac12(\mathbf p+\mathbf A)^2(F_nu_n)=u_n\,\tfrac12\pi^2F_n+(\boldsymbol\pi F_n)\cdot(\mathbf p\,u_n)+F_n\,\tfrac12p^2u_n .$$

The last term, with the crystal potential and spin-orbit coupling, gives the band-edge energies. The middle term couples the bands. Projection on the $u_m$ gives

$$H=H_{\rm edge}+\tfrac12\pi^2+\boldsymbol\pi\cdot\mathbf p_{mn}+\frac{g_0}{4}\,\boldsymbol\sigma\cdot\mathbf B .$$

The small spin-orbit correction to the momentum operator is neglected.

Let $f$ be the two-component envelope of $S$, and let $\varphi_\alpha$ be the envelopes of one p-like set with edge Hamiltonian $h$. Since $\langle\alpha|p_\alpha|S\rangle=(iP)^*=-iP$, the coupled equations are

$$\Big(E_0+\tfrac12\pi^2+\tfrac{g_0}{4}\boldsymbol\sigma\cdot\mathbf B\Big)f+iP\sum_\alpha\pi_\alpha\varphi_\alpha=Ef,$$
$$-iP\,\pi_\alpha f+\sum_\beta h_{\alpha\beta}\varphi_\beta+\dots=E\varphi_\alpha .$$

The dots stand for the kinetic and Zeeman energies of the p-like states and for $Q$. To leading order they are dropped and $E$ is replaced by $E_0$. With $R=(E_0-h)^{-1}$,

$$\varphi_\alpha=-iP\sum_\beta R_{\alpha\beta}\,\pi_\beta f .$$

Inserting this in the first equation, where $(iP)(-iP)=P^2$, gives the conduction Hamiltonian

$$H_c=E_0+\tfrac12\pi^2+\frac{g_0}{4}\boldsymbol\sigma\cdot\mathbf B+P^2\sum_{\alpha\beta}\pi_\alpha R_{\alpha\beta}\pi_\beta .\tag{1}$$

The order of $\pi_\alpha$ and $\pi_\beta$ matters, because these operators do not commute in a magnetic field.

The dropped terms can be counted in powers of $\pi$. In a low Landau level with $k_z=0$, $\pi$ is of order $\sqrt B$. The kinetic and Zeeman energies of the p-like states, and the difference $E-E_0$, are of order $\pi^2$; they sit between two factors of $\pi$ and give order $\pi^4$. The element $Q$ enters through the path $S\to$ valence $\to$ upper set $\to S$, which has three factors of $\pi$. None of these terms changes the coefficient of $k^2$ or the term linear in $B$.

## 4. The mass and the g factor

The resolvent has one value for each $J$:

$$R=R_{3/2}\,\Pi_{3/2}+R_{1/2}\,\Pi_{1/2},\qquad R_J=\frac1{E_0-E_J}.$$

The projectors are the linear functions of $\mathbf L\cdot\boldsymbol\sigma$ that equal 1 on one eigenvalue and 0 on the other:

$$\Pi_{3/2}=\frac{2+\mathbf L\cdot\boldsymbol\sigma}{3},\qquad
\Pi_{1/2}=\frac{1-\mathbf L\cdot\boldsymbol\sigma}{3}.$$

With $\langle\alpha|\mathbf L\cdot\boldsymbol\sigma|\beta\rangle=-i\sum_\gamma\varepsilon_{\alpha\beta\gamma}\sigma_\gamma$, this gives

$$R_{\alpha\beta}=\frac{2R_{3/2}+R_{1/2}}{3}\,\delta_{\alpha\beta}-\frac i3\,(R_{3/2}-R_{1/2})\sum_\gamma\varepsilon_{\alpha\beta\gamma}\sigma_\gamma .\tag{2}$$

**Symmetric part.** The first term of (2), put in (1), joins the free kinetic energy:

$$\frac{\pi^2}{2}\left[1+\frac{2P^2}{3}(2R_{3/2}+R_{1/2})\right]
=\frac{\pi^2}{2}\left[1+\frac{E_P}{3}(2R_{3/2}+R_{1/2})\right].$$

The bracket is $1/m^*$, with the mass in units of $m_e$.

**Antisymmetric part.** The second term contains $\sum_{\alpha\beta}\varepsilon_{\alpha\beta\gamma}\pi_\alpha\pi_\beta=(\boldsymbol\pi\times\boldsymbol\pi)_\gamma$. Its $z$ component is

$$[\pi_x,\pi_y]=[p_x,A_y]+[A_x,p_y]=-i(\partial_xA_y-\partial_yA_x)=-iB_z .$$

The two factors $-i$ multiply to $-1$, and the term becomes

$$-\frac{P^2}{3}(R_{3/2}-R_{1/2})\,\boldsymbol\sigma\cdot\mathbf B .$$

Comparison with $(\delta g/4)\,\boldsymbol\sigma\cdot\mathbf B$ gives

$$\delta g=-\frac{4P^2}{3}(R_{3/2}-R_{1/2})=-\frac{2E_P}{3}(R_{3/2}-R_{1/2}).\tag{3}$$

The mass thus contains a weighted sum of the two resolvents, and the g factor contains their difference.

**Both sets.** With $\Delta^-=0$ the two p-like sets contribute independently. For the valence set, $R_{3/2}=1/E_0$ and $R_{1/2}=1/(E_0+\Delta_0)$. For the upper set, $R_{3/2}=-1/G_8$ and $R_{1/2}=-1/G_7$, negative because these levels lie above $\Gamma_{6c}$. The Hermann–Weisbuch formulas follow:

$$\frac1{m^*}=1+\frac{E_P}{3}\left[\frac2{E_0}+\frac1{E_0+\Delta_0}\right]-\frac{E_P'}{3}\left[\frac2{G_8}+\frac1{G_7}\right]+C,\tag{4}$$

$$g^*=g_0-\frac{2E_P}{3}\left[\frac1{E_0}-\frac1{E_0+\Delta_0}\right]-\frac{2E_P'}{3}\left[\frac1{G_7}-\frac1{G_8}\right]+2C'.\tag{5}$$

The constants $C$ and $C'$ stand for all bands outside the five levels and are empirical. The orbital terms add to $g_0$; they do not multiply it.

The signs can be read from level repulsion. The valence levels push the conduction band up as $k$ grows and make the electron lighter; the upper levels push it down and make it heavier. In $g^*$ both sets act in the same direction. In each, the negative contribution is the larger one: it comes from $J=3/2$ in the valence set and from $J=1/2$ in the upper set, and in both cases this is the level nearer to $\Gamma_{6c}$.

## 5. Limiting cases

**No spin-orbit splitting.** If $\Delta_0=0$ and $G_7=G_8$, both brackets in (5) vanish. The five-level orbital part of $g^*$ is then zero, while the mass is still strongly reduced. For small $\Delta_0$ the valence term is

$$\delta g_v\approx-\frac{2E_P\Delta_0}{3E_0^2}.$$

**Valence set alone.** Write $\mu_v$ for the valence term of $1/m^*$. On a common denominator,

$$\mu_v=\frac{E_P}{3}\,\frac{3E_0+2\Delta_0}{E_0(E_0+\Delta_0)},\qquad
\delta g_v=-\frac{2E_P}{3}\,\frac{\Delta_0}{E_0(E_0+\Delta_0)},$$

and division removes $E_P$:

$$\delta g_v=-\frac{2\Delta_0}{3E_0+2\Delta_0}\,\mu_v .\tag{6}$$

**Narrow gap.** For $E_0\ll\Delta_0$ the fraction in (6) tends to 1, so $\delta g_v\to-\mu_v$. A light electron then has a large negative g factor, and both quantities grow as $1/E_0$. The range of validity shrinks at the same time, because the derivation needs electron energies much smaller than $E_0$.

## 6. Numbers for GaAs

From here on energies are in eV. The inputs are customary empirical values for low temperature:

- $E_0=1.519$ and $\Delta_0=0.341$;
- $G_7=2.969$ and $G_8=3.140$;
- $E_P=28.9$ and $E_P'=6.0$;
- $C=-2$ and $C'=-0.02$, without dimension.

The two sums in the mass formula are

$$\mu_v=9.633\,(1.3167+0.5376)=17.86,\qquad
\mu_c=-2.0\,(0.6369+0.3368)=-1.95 .$$

Hence $1/m^*=1+17.86-1.95\approx16.9$ without $C$, a mass of 0.059. With $C=-2$ it is 14.9, a mass of 0.067. The remote bands thus change $1/m^*$ by about as much as the upper p-like set does.

The two terms of the g factor are

$$\delta g_v=-19.267\,(0.658328-0.537634)=-2.325,$$
$$\delta g_c=-4.0\,(0.33681-0.31847)=-0.073 .$$

The sum is

$$g^*=2.002-2.325-0.073-0.040=-0.436 .$$

Equation (6) shows why a moderate spin-orbit splitting is enough to reverse the sign. Its fraction is $0.682/5.239=0.130$, but it multiplies the large mass term 17.86.

The final value is a small remainder of two large numbers. A change of 1% in $\delta g_v$ moves $g^*$ by 0.023, or 5% of its magnitude. A change of 1 eV in $E_P$ moves it by $-0.08$. With $C'=0$ the five levels give $-0.40$, and $E_P=29.4$ eV would then restore $-0.44$; the accompanying change in the mass could be absorbed in $C$. The formulas therefore reproduce $g^*=-0.44$ with a calibrated parameter set. They do not predict it, and the value of $g^*$ alone does not determine $E_P$, $E_P'$ and $C'$ separately.

## 7. Spin-orbit coupling between the two p-like sets

Now restore $\Delta^-$. It is proportional to $\mathbf L\cdot\boldsymbol\sigma$, so it conserves $J$ and couples $\Gamma_{8v}$ to $\Gamma_{8c}$ and $\Gamma_{7v}$ to $\Gamma_{7c}$. The coupling strengths are

$$\lambda_{3/2}=\frac{\Delta^-}{3},\qquad\lambda_{1/2}=-\frac{2\Delta^-}{3}.$$

For each $J$ let $a_J$ be the depth of the valence level below $\Gamma_{6c}$ and $b_J$ the height of the upper level above it, both taken before this coupling is included. The resolvent is the inverse of a $2\times2$ matrix:

$$\begin{pmatrix}a_J&-\lambda_J\\-\lambda_J&-b_J\end{pmatrix}^{-1}
=\frac1{a_Jb_J+\lambda_J^2}\begin{pmatrix}b_J&-\lambda_J\\-\lambda_J&-a_J\end{pmatrix}.$$

Taken between the vectors $(\sqrt{E_P},\sqrt{E_P'})$, it gives

$$F_J=\frac{b_JE_P-a_JE_P'-2\lambda_J\sqrt{E_PE_P'}}{a_Jb_J+\lambda_J^2}.$$

The steps of Section 4 are unchanged, with $F_J$ in place of $E_PR_J$:

$$\frac1{m^*}=1+\frac{2F_{3/2}+F_{1/2}}{3}+C,\qquad
g^*=g_0-\frac23(F_{3/2}-F_{1/2})+2C' .$$

To first order in $\Delta^-$, $F_J$ changes by $-2\lambda_J\sqrt{E_PE_P'}/(a_Jb_J)$. Inserting the two values of $\lambda_J$ gives

$$\delta g=\frac49\sqrt{E_PE_P'}\,\Delta^-\left[\frac1{E_0G_8}+\frac2{(E_0+\Delta_0)G_7}\right],\tag{7}$$

$$\delta\frac1{m^*}=-\frac49\sqrt{E_PE_P'}\,\Delta^-\left[\frac1{E_0G_8}-\frac1{(E_0+\Delta_0)G_7}\right].$$

The two values of $J$ add in the g factor and nearly cancel in the mass. The square root assumes $P$ and $P'$ positive. Reversing the sign of the upper orbitals reverses both $P'$ and $\Delta^-$, so the sign with physical meaning is that of the product $PP'\Delta^-$.

For a rough size $|\Delta^-|=0.05$ eV, (7) gives $|\delta g|=0.17$. The full $2\times2$ expression gives $+0.166$ for the positive sign and $-0.169$ for the negative sign, while $1/m^*$ changes by no more than 0.01. At this assumed size of $\Delta^-$, the shift of $g^*$ is more than twice the direct upper-band term $-0.073$ in magnitude. The shift is linear in $P'$ and contains the large element $P$, whereas the direct term is quadratic in $P'$. To recover the same $g^*$, $C'$ would have to be $-0.10$ or $+0.06$, according to the sign. The fitted $C'=-0.02$ therefore also absorbs the neglect of $\Delta^-$ and cannot be read as a measure of remote bands alone.

## 8. Away from the band edge, and real GaAs

**Finite field.** Equations (4) and (5) hold at the band edge. For a finite field, the Hamiltonian of Section 3 was diagonalized numerically with all 14 spin states of the five levels. The in-plane momenta were represented by oscillator matrices with 10 states, for a field along [001] and $k_z=0$, with $2Q^2=15$ eV, $\Delta^-=0$ and the constants $C$ and $C'$ included. At 10 T the splitting of the lowest conduction Landau level corresponds to $g=-0.387$, which is 0.050 above the band-edge value. More oscillator states do not change this number, but it depends on the rough value of $Q$ and on the field direction: the shift is 0.035 for $Q=0$ and 0.055 for $2Q^2=20$ eV, and with $2Q^2=15$ eV it is 0.063 for a field along [111].

Part of this shift has a simple origin. The zero-point energy of 8.6 meV increases the distance to the valence levels. Differentiating $\delta g_v$ with respect to $E_0$ gives

$$19.267\left(\frac1{1.519^2}-\frac1{1.860^2}\right)=2.78\ \text{per eV},$$

and hence a shift of 0.024. With $Q$ and the kinetic and Zeeman energies of the p-like states removed, the diagonalization gives 0.026, close to this estimate. Those energies add about 0.009, and $Q$ adds about 0.015.

**Doping.** At an electron density of $10^{17}$ cm$^{-3}$ the parabolic Fermi energy at zero temperature is 11.7 meV, similar to that zero-point energy. In the same Hamiltonian, states near this energy have $g$ about 0.07 to 0.09 above the band-edge value, depending on the direction of motion relative to the field. Changes of this order are to be expected at the Fermi level of such doped material.

**The real material.** The mass 0.067 and $g^*=-0.44$ are typical of pure bulk GaAs at low temperature, as they must be after calibration. The gap and the valence splitting are well established. Values of $E_P$ in use differ by several eV, and each comes with its own remote-band constants. Devices at room temperature break the assumption of low-temperature parameters. The gap is then smaller by roughly 0.1 eV. If it alone is changed, to 1.419 eV, (5) gives $-0.74$, a shift of $-0.31$. Measured values move the other way, to roughly $-0.3$. They are, however, averages over thermally occupied states with a mean kinetic energy of about $\tfrac32k_BT\approx39$ meV, while (5) holds only at the band edge. As in the finite-field example, kinetic energy makes $g$ less negative, but it does not close the whole difference: a Boltzmann average at 300 K over the Landau levels of the same Hamiltonian at 10 T, with the gap at 1.419 eV, gives about $-0.45$. The comparison therefore does not isolate the temperature dependence of the parameters, and (5) with only the gap changed should not be used to predict $g$ in a device at room temperature.

Numbers in the example were calculated in double precision.
